\section*{Supermodes of a coupled stripe array}

An array of $N$ parallel laser ridges that exchange light, with $N$ greater than one, has $N$ collective modes, called supermodes. This tutorial derives their amplitudes, propagation constants and far fields, and then evaluates them for a model InGaN ridge array.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item Fields vary in time as $e^{-i\omega t}$, so a wave travelling towards $+z$ varies as $e^{i\beta z}$.
\item Each ridge, taken alone, guides one lateral mode with propagation constant $\beta_0$. All ridges, including the two at the ends, have the same $\beta_0$ and the same mode profile.
\item Each ridge couples to its nearest neighbours alone, with a coefficient $\kappa$ that is the same for every pair. Until Section 4, $\beta_0$ and $\kappa$ are real and $\kappa>0$.
\item The guided power is proportional to $\sum_n|a_n|^2$, where $a_n(z)$ is the amplitude in ridge $n$.
\item The ridge centres lie at $x_n=m_n d$ with $m_n=n-(N+1)/2$ and pitch $d>\lambda/2$, where $\lambda$ is the vacuum wavelength. The origin is the array centre.
\item The output facet is the plane $z=0$. The light leaves into vacuum, facet transmission does not depend on angle, and the far field is the scalar Fraunhofer field without an obliquity factor.
\end{enumerate}

The second and third premises give the coupled-mode equations
\begin{equation}
\frac{da_n}{dz}=i\beta_0a_n+i\kappa\,(a_{n-1}+a_{n+1}),\qquad n=1,\dots,N,
\label{eq:cmt}
\end{equation}
with $a_0=a_{N+1}=0$, because there is no ridge beyond either end.

\subsection*{2. Amplitudes and propagation constants}

A supermode keeps its shape while it propagates: $a_n(z)=A_ne^{i\beta z}$. Inserting this in \eqref{eq:cmt} and dividing by $ie^{i\beta z}$ gives
\begin{equation}
(\beta-\beta_0)A_n=\kappa\,(A_{n-1}+A_{n+1}),\qquad A_0=A_{N+1}=0.
\label{eq:rec}
\end{equation}
This recurrence has constant coefficients, so we try $A_n=r^n$. It is a solution if
\begin{equation}
\beta-\beta_0=\kappa\left(r+\frac1r\right).
\label{eq:disp}
\end{equation}
The roots $r$ and $1/r$ belong to the same $\beta$.

If $r=1/r$, then $r=\pm1$ and the general solution is $(b+cn)r^n$. The condition $A_0=0$ gives $b=0$, and $A_{N+1}=0$ then gives $c=0$. This case contains no mode.

If $r\ne1/r$, the condition $A_0=0$ leaves $A_n\propto r^n-r^{-n}$. The condition $A_{N+1}=0$ then requires $r^{2(N+1)}=1$, so that $r=e^{i\varphi_\nu}$ with
\begin{equation}
\varphi_\nu=\frac{\nu\pi}{N+1},\qquad \nu=1,\dots,N.
\label{eq:phi}
\end{equation}
The values $\nu=0$ and $\nu=N+1$ are the excluded cases $r=\pm1$, and the remaining roots on the unit circle are the reciprocals of those listed. Since $r^n-r^{-n}=2i\sin n\varphi_\nu$, the modes are
\begin{equation}
A_n^{(\nu)}=C\sin\frac{n\nu\pi}{N+1},\qquad
\beta_\nu=\beta_0+2\kappa\cos\frac{\nu\pi}{N+1}.
\label{eq:modes}
\end{equation}
The cosine decreases strictly between $0$ and $\pi$, so the $N$ values $\beta_\nu$ are distinct. An $N\times N$ matrix has at most $N$ eigenvalues, so the set is complete. The matrix in \eqref{eq:rec} is real and symmetric, which makes the supermodes mutually orthogonal.

To fix $C$, we require $\sum_n|A_n|^2=1$. From $\sin^2u=(1-\cos2u)/2$,
\begin{equation}
\sum_{n=1}^{N}\sin^2 n\varphi_\nu=\frac N2-\frac12\sum_{n=1}^{N}\cos2n\varphi_\nu .
\end{equation}
The geometric sum $\sum_{n=0}^{N}e^{2in\varphi_\nu}$ vanishes, because its ratio differs from 1 while $e^{2i(N+1)\varphi_\nu}=1$. Removing the term $n=0$ shows that the last cosine sum equals $-1$. The total is therefore $(N+1)/2$, and $C=\sqrt{2/(N+1)}$.

\subsection*{3. The two extreme supermodes}

For $\nu=1$ the argument $n\pi/(N+1)$ stays between $0$ and $\pi$. All amplitudes are positive: this is the in-phase mode, and for $\kappa>0$ it has the largest $\beta$. For $\nu=N$,
\begin{equation}
\sin\frac{nN\pi}{N+1}=\sin\left(n\pi-\frac{n\pi}{N+1}\right)=(-1)^{n+1}\sin\frac{n\pi}{N+1}.
\label{eq:alt}
\end{equation}
The out-of-phase mode thus has the same magnitudes as the in-phase mode, with a sign change from each ridge to the next. It has the smallest $\beta$.

\subsection*{4. Modal gain}

Let every ridge have the same net power gain $g$ per unit length, before mirror loss. Then $\beta_0$ is replaced by $\beta_0-ig/2$, with $\beta_0$ still real. Let the coupling be complex, $\kappa=\kappa'+i\kappa''$. The steps that led to \eqref{eq:modes} hold for complex coefficients with $\kappa\neq0$, so the amplitudes are unchanged. The power varies as $|e^{i\beta_\nu z}|^2=e^{-2z\,\mathrm{Im}\,\beta_\nu}$, and the gain of supermode $\nu$ is
\begin{equation}
g_\nu=g-4\kappa''\cos\varphi_\nu .
\label{eq:gain}
\end{equation}
Suppose that the mirrors reflect all supermodes equally and do not mix them. For $\kappa''=0$ all supermodes then have the same threshold. For $\kappa''<0$ the in-phase mode has the lowest threshold, and for $\kappa''>0$ the out-of-phase mode has it.

\subsection*{5. Far field: element factor times array factor}

Let $u(x)$ be the mode profile of one ridge, integrated over the vertical coordinate. The facet field is $E(x)=\sum_nA_nu(x-x_n)$. We observe in the plane of the array at an angle $\theta$ from the facet normal. The path from a point $x$ is shorter than the path from the origin by $x\sin\theta$, so with $k=2\pi/\lambda$ the far-field amplitude is proportional to
\begin{equation}
\int E(x)\,e^{-ikx\sin\theta}dx=U(k\sin\theta)\,S_\nu(\psi),\qquad \psi=kd\sin\theta .
\label{eq:prod}
\end{equation}
Here the substitution $x\to x+x_n$ in each term has produced the element factor $U(q)=\int u(x)e^{-iqx}dx$ and the array factor
\begin{equation}
S_\nu(\psi)=\sum_{n=1}^{N}A_n^{(\nu)}e^{-im_n\psi}.
\label{eq:S}
\end{equation}

To sum the series, set $z=e^{-i\psi}$ (in this section $z$ is no longer the coordinate) and $T=\sum_{n=1}^NA_nz^n$. Multiply $T$ by $z+z^{-1}-2\cos\varphi_\nu$. For $1\le n\le N$ the coefficient of $z^n$ in the product is $A_{n-1}+A_{n+1}-2\cos\varphi_\nu A_n$, which vanishes by \eqref{eq:rec} and \eqref{eq:modes}. Two end terms remain:
\begin{equation}
\left(z+z^{-1}-2\cos\varphi_\nu\right)T=A_1+A_Nz^{N+1},\qquad A_N=-(-1)^\nu A_1 .
\end{equation}
Since $z+z^{-1}=2\cos\psi$ and $|S_\nu|=|T|$,
\begin{equation}
|S_\nu(\psi)|^2=\frac{2}{N+1}\,
\frac{\sin^2\varphi_\nu\,\sin^2\!\left[\frac{(N+1)\psi-\nu\pi}{2}\right]}{(\cos\psi-\cos\varphi_\nu)^2}.
\label{eq:closed}
\end{equation}
Where the denominator vanishes, the value is the limit. For $\nu=1$ the factor $e^{i(N+1)\psi/2}$ that relates $S_1$ to $T$ makes the result real:
\begin{equation}
S_1(\psi)=C\sin\varphi_1\,\frac{\cos[(N+1)\psi/2]}{\cos\psi-\cos\varphi_1}.
\label{eq:S1}
\end{equation}

\subsection*{6. Directions of the lobes}

\textbf{In-phase mode.} All $A_n^{(1)}$ are positive, so the triangle inequality gives $|S_1(\psi)|\le\sum_nA_n^{(1)}=S_1(0)$. Equality requires equal phases in all terms, hence $\psi$ is an integer multiple $m$ of $2\pi$. The array factor peaks on axis and at the grating orders $\sin\theta=m\lambda/d$ that satisfy $|\sin\theta|\le1$. The numerator of \eqref{eq:S1} first vanishes at $\psi=\varphi_1$, where the denominator vanishes too and $S_1$ stays finite. The first zeros beside the axial lobe are therefore at $\psi=\pm3\pi/(N+1)$, or
\begin{equation}
\sin\theta=\pm\frac{3\lambda}{2(N+1)d}.
\label{eq:null}
\end{equation}

\textbf{Out-of-phase mode.} By \eqref{eq:alt}, each term gains a factor $(-1)^{n+1}$, which equals $e^{i\pi m_n}$ times a phase common to all ridges. Therefore
\begin{equation}
|S_N(\psi)|=|S_1(\psi-\pi)| .
\label{eq:shift}
\end{equation}
In the interval $-\pi\le\psi\le\pi$ the maxima of the array factor are at $\psi=\pm\pi$, which means $\sin\theta=\pm\frac12\lambda/d$. On the axis, \eqref{eq:closed} gives zero for even $N$. For odd $N$ the axial amplitude is $\tan^2(\varphi_1/2)$ times the peak amplitude of the array factor.

\textbf{Effect of the element factor.} Take a Gaussian profile $u=e^{-x^2/w^2}$. Its transform is $U(q)=\sqrt\pi\,w\,e^{-q^2w^2/4}$. With $q=\psi/d$ and $s=w/d$, the intensity is
\begin{equation}
I_\nu(\psi)\propto e^{-s^2\psi^2/2}\,|S_\nu(\psi)|^2 .
\label{eq:I}
\end{equation}
Both factors of $I_1$ are largest at $\psi=0$, so the in-phase mode has its strongest lobe on axis. At $\sin\theta=\pm\lambda/d$ its intensity is $e^{-2\pi^2s^2}$ times the axial value.

For the out-of-phase mode the Gaussian falls across each lobe and moves the maximum inwards. Write $\psi=\pi-\varepsilon$. Expanding \eqref{eq:S1} to second order gives
\begin{equation}
\frac{S_1(\varepsilon)}{S_1(0)}\simeq1-\frac{Q\varepsilon^2}{2},\qquad
Q=\frac{(N+1)^2}{4}-\frac{1}{1-\cos\varphi_1}.
\label{eq:V}
\end{equation}
By \eqref{eq:S}, $Q$ is also the mean of $m_n^2$ with weights $A_n^{(1)}$, so $Q>0$. To this order
\begin{equation}
\ln I_N\simeq\text{const}-\frac{s^2(\pi-\varepsilon)^2}{2}-Q\varepsilon^2 .
\end{equation}
Setting the derivative with respect to $\varepsilon$ to zero gives $s^2(\pi-\varepsilon)=2Q\varepsilon$, hence $\varepsilon=\pi s^2/(2Q+s^2)$. By symmetry the two lobes lie at
\begin{equation}
\sin\theta_\pm\simeq\pm\frac{\lambda/d}{2+s^2/Q} .
\label{eq:peak}
\end{equation}

\subsection*{7. Illustration: an InGaN ridge array}

Consider a model array of $N=8$ InGaN ridges at a pitch of 4 $\mu$m. We assume a wavelength of 450 nm, a real coupling coefficient of 10 cm$^{-1}$ and a Gaussian mode with $w=1$ $\mu$m.

\textbf{Propagation constants.} Equation \eqref{eq:modes} gives $\beta_1-\beta_0=18.8$ cm$^{-1}$ for the in-phase mode and $\beta_N-\beta_0=-18.8$ cm$^{-1}$ for the out-of-phase mode.

\textbf{In-phase far field.} The main lobe is on axis, and by \eqref{eq:null} its first zeros are at $\pm1.07^\circ$. The first grating orders are at $\pm6.46^\circ$, where the intensity is 0.291 of the axial value.

\textbf{Out-of-phase far field.} The array factor alone peaks at $\pm3.225^\circ$. With $s=0.250$ and $Q=3.67$, equation \eqref{eq:peak} places the lobes at $\pm3.197^\circ$. A numerical search for the maximum of \eqref{eq:I} gives $\pm3.197^\circ$. Since $N$ is even, the intensity on axis is zero. The in-phase mode of this model array thus sends its strongest lobe along the facet normal, while the out-of-phase mode has a dark axis between two lobes.